# Sulfur uptake from an H₂S/H₂ gas: minimum principle and monotonic content

## Result and conventions

A molybdenum film keeps its molybdenum and exchanges sulfur with a gas of fixed H₂S/H₂ ratio. More generally, a film at fixed temperature $T$ and pressure $P$ keeps fixed amounts $b_j$ of all elements $j\neq k$ and exchanges element $k$ with a reservoir at chemical potential $\mu_k\equiv\mu$.

Let $n=(n_1,n_2,\dots)$ be the amounts of the constituents in all phases of the film, and let $a_{ji}$ be the number of atoms of element $j$ in one unit of constituent $i$. Then $b_j(n)=\sum_i a_{ji}n_i$. Write $b(n)$ for $b_k(n)$, $G(n)$ for the Gibbs energy of the film without the reservoir, and

$$\Omega(n;\mu)=G(n)-\mu\,b(n).$$

Call $n$ admissible if all $n_i\ge 0$ and the balances of the elements $j\neq k$ hold. The result has three parts.

1. **Minimum principle.** The equilibrium states are the admissible $n$ that minimise $\Omega(n;\mu)$.
2. **Monotonic uptake.** If $b$ and $b'$ are equilibrium contents at $\mu<\mu'$, then $b\le b'$. Hence $db/d\mu\ge 0$ wherever the derivative exists.
3. **Jumps.** At a potential $\mu^*$ the content jumps by $b_+-b_-$, the difference between the largest and the smallest content among the minimisers at $\mu^*$. A phase change between states of equal content therefore gives no jump.

Amounts count atoms or formula units, and potentials are energies per atom. In the worked example energies are molar, so $k_BT$ becomes $RT$.

Both routes take the admissible set to be closed and bounded, and $G$ to be continuous on it. A minimiser of $\Omega$ then exists by the extreme value theorem. For stoichiometric phases that each contain a closed element, the balances themselves bound the amounts.

## The gas as a sulfur reservoir

Take an ideal mixture of H₂S and H₂ at the fixed $T$ and $P$. Molybdenum stays in the film and hydrogen stays in the gas. Let the gas hold $N_1$ molecules of H₂S and $N_2$ of H₂ when the film holds no sulfur. Each sulfur atom taken up turns one H₂S into one H₂, so the total $N=N_1+N_2$ is unchanged. With $\mu_1$ and $\mu_2$ the potentials of pure H₂S and pure H₂ at $T$ and $P$,

$$G_{\rm gas}(b)=(N_1-b)\left[\mu_1+k_BT\ln\frac{N_1-b}{N}\right]+(N_2+b)\left[\mu_2+k_BT\ln\frac{N_2+b}{N}\right].$$

The derivatives of the two logarithms contribute $-k_BT$ and $+k_BT$, which cancel. This leaves

$$\frac{dG_{\rm gas}}{db}=-\left[\mu_1-\mu_2+k_BT\ln\frac{N_1-b}{N_2+b}\right],\qquad
\frac{d^2G_{\rm gas}}{db^2}=k_BT\left[\frac{1}{N_1-b}+\frac{1}{N_2+b}\right].$$

By Taylor's theorem, $G_{\rm gas}(b)$ equals $G_{\rm gas}(0)-\mu_S b$ plus $b^2/2$ times the second derivative at some point between 0 and $b$. The film's content is bounded, so this last term vanishes when $N_1,N_2\to\infty$ at fixed ratio. In that limit

$$G_{\rm gas}(b)-G_{\rm gas}(0)=-\mu_S\,b,\qquad \mu_S=\mu_S^\circ+k_BT\ln r,\qquad r=\frac{p_{\rm H_2S}}{p_{\rm H_2}}. \tag{1}$$

Here $\mu_S^\circ=\mu^\circ_{\rm H_2S}-\mu^\circ_{\rm H_2}$ is taken at $T$ and a common standard pressure. The pressure terms of the two ideal gases cancel in the difference $\mu_1-\mu_2$. At fixed temperature, raising $r$ is the same as raising $\mu_S$.

## Route A: second law and an exchange of states

**Minimum principle.** Film and reservoir together form a system closed to matter at fixed $T$ and $P$. By the second law, its equilibrium minimises the total Gibbs energy. With a reservoir that obeys the linear law (1),

$$G_{\rm tot}(n)=G(n)+G_{\rm res}(0)-\mu\,b(n)=G_{\rm res}(0)+\Omega(n;\mu).$$

The first term on the right does not depend on $n$. Minimising $G_{\rm tot}$ is therefore minimising $\Omega$ over the admissible $n$, which is part 1.

**Monotonic uptake.** Let $n$ be a minimiser at $\mu$ and $n'$ a minimiser at $\mu'>\mu$, with contents $b$ and $b'$. Each state is admissible at both potentials, because the balances do not contain $\mu$. Use each as a trial state at the other potential:

$$\Omega(n';\mu)-\Omega(n;\mu)\ge 0,\qquad \Omega(n;\mu')-\Omega(n';\mu')\ge 0.$$

Add the two inequalities. The Gibbs energies cancel, and

$$(\mu'-\mu)(b'-b)\ge 0. \tag{2}$$

Since $\mu'>\mu$, it follows that $b'\ge b$. Dividing (2) by $(\mu'-\mu)^2$ and letting $\mu'\to\mu$ gives $db/d\mu\ge 0$ where the derivative exists. This is part 2.

**Jumps.** Let $b_-$ and $b_+$ be the smallest and largest contents among the minimisers at $\mu^*$. For $\mu<\mu^*$, inequality (2) gives $b(\mu)\le b_-$.

Now let $\mu$ rise towards $\mu^*$, with minimisers $n(\mu)$. The admissible set is closed and bounded, so some sequence of these states converges to an admissible $\hat n$. For every admissible $n$,

$$\Omega(n(\mu);\mu)\le\Omega(n;\mu)\quad\Longrightarrow\quad \Omega(\hat n;\mu^*)\le\Omega(n;\mu^*),$$

by continuity. Hence $\hat n$ is a minimiser at $\mu^*$, and $b(\hat n)\ge b_-$. Together with $b(\mu)\le b_-$ and monotonicity, the limit of the content from below is $b_-$. The same argument from above gives $b_+$. The jump is $b_+-b_-$, which is part 3.

## Route B: statistical weights and fluctuations

**Weights.** Let the film contain $M$ atoms of the closed elements in fixed proportions. The amounts $n$ are now integers that label macrostates. In the ensemble of fixed $T$ and $P$, the film restricted to macrostate $n$ has the partition function $e^{-G(n)/k_BT}$, which defines $G(n)$. The reservoir contributes a factor $e^{-G_{\rm res}(b)/k_BT}$, proportional to $e^{\mu b/k_BT}$ by (1). The probability of $n$ is thus

$$p(n)=\frac{e^{-\Omega(n;\mu)/k_BT}}{\Xi},\qquad \Xi(\mu)=\sum_n e^{-\Omega(n;\mu)/k_BT}, \tag{3}$$

where the sum runs over the admissible macrostates.

**Monotonic mean content.** The sum is finite, so it can be differentiated term by term:

$$\langle b\rangle=k_BT\,\frac{d\ln\Xi}{d\mu},\qquad
\frac{d\langle b\rangle}{d\mu}=\frac{\langle b^2\rangle-\langle b\rangle^2}{k_BT}\ge 0. \tag{4}$$

The slope of the uptake is a variance, and a variance cannot be negative. This holds for every finite $M$.

**Minimum principle for a large film.** Scale the amounts as $y=n/M$, with content $x(y)=b/M$. Let

$$\Omega(n;\mu)=M\omega(y;\mu)+\text{error},\qquad \omega(y;\mu)=g(y)-\mu x(y),$$

where $g$ is continuous on the closed and bounded set of scaled states, and the error is at most $M\varepsilon_M$ with $\varepsilon_M\to 0$. Let the number of macrostates $K_M$ grow no faster than a power of $M$, and let the macrostates become dense in the scaled set.

Denote the minimum of $\omega$ by $\omega_0(\mu)$ and choose any $\delta>0$. For large $M$ some macrostate has $\omega\le\omega_0+\delta/2$, so

$$\Xi\ge e^{-M(\omega_0+\delta/2+\varepsilon_M)/k_BT}.$$

The states with $\omega\ge\omega_0+\delta$ have a total weight of at most $K_M\,e^{-M(\omega_0+\delta-\varepsilon_M)/k_BT}$. Their probability obeys

$$p(\omega\ge\omega_0+\delta)\le K_M\,e^{-M(\delta/2-2\varepsilon_M)/k_BT}\to 0 .$$

The film is found, with probability tending to one, in states as close to the minimum of $\omega$ as desired. This is part 1.

**From the mean to the equilibrium content.** If all minimisers at $\mu$ share one content $x_0(\mu)$, the concentration just proved gives $\langle b\rangle/M\to x_0(\mu)$. A limit of non-decreasing functions is non-decreasing, so $x_0$ does not fall as $\mu$ rises.

**Jumps.** The same bounds on $\Xi$ give

$$\psi_M(\mu)=\frac{k_BT}{M}\ln\Xi\;\to\;\psi(\mu)=-\omega_0(\mu)=\max_y\,[\mu x(y)-g(y)].$$

As a maximum of straight lines, $\psi$ is convex and has at most countably many kinks. Minimisers of different content at one $\mu$ produce a kink, so $x_0$ is defined at all other potentials.

Let $x_-$ and $x_+$ be the extreme contents of the minimisers at $\mu^*$. The line of slope $x_+$ through the point $(\mu^*,\psi(\mu^*))$ lies nowhere above $\psi$. By (4), $\langle b\rangle/M$ is the slope of $\psi_M$ and is non-decreasing, so at $\mu>\mu^*$ it is at least the mean slope over the interval from $\mu^*$ to $\mu$. In the limit of large $M$,

$$x_0(\mu)\ge\frac{\psi(\mu)-\psi(\mu^*)}{\mu-\mu^*}\ge x_+ .$$

By continuity of $\omega$, limits of minimisers as $\mu\to\mu^*$ are minimisers at $\mu^*$, so the limit of $x_0$ from above cannot exceed $x_+$. It equals $x_+$, and by the mirrored argument the limit from below is $x_-$. The jump per closed atom is $x_+-x_-$. Contents of minimisers at a kink lie between these limits, which extends part 2 to all potentials.

## What each route assumes

| | Route A | Route B |
|---|---|---|
| Physical law | second law at fixed $T$ and $P$ | statistical weights at fixed $T$ and $P$ |
| Reservoir | linear law (1) | linear law (1) |
| Film energy | $G$ continuous on a closed, bounded set | $G=Mg(y)$ up to an error that vanishes relative to $M$, with $g$ continuous on a closed, bounded set |
| Film size | $G(n)$ describes the film, fluctuations ignored | any finite $M$ for (4), $M\to\infty$ for parts 1 and 3 |
| Source of the sign | two minimisers tried at each other's potential | variance of the content |

Neither route requires $G$ to be convex or differentiable. Inequality (2) needs the two minimisers and no continuity; continuity enters Route A through the existence of minimisers and the height of the jump.

## Worked example: a model Mo–S film

The model film at 1000 K has three stoichiometric solids, assumed to be Mo, Mo₂S₃ and MoS₂. The reaction Gibbs energies are assumed too:

- 2 Mo + 3 H₂S → Mo₂S₃ + 3 H₂, with $\Delta G^\circ=-D_{23}$ and $D_{23}=$ 220 kJ/mol
- Mo + 2 H₂S → MoS₂ + 2 H₂, with $\Delta G^\circ=-D_2$ and $D_2=$ 140 kJ/mol

The numbers below belong to this model. Put $s=\mu_S-\mu_S^\circ=RT\ln r$. Per mole of Mo and relative to the metal, the function to minimise is

$$\omega_{\rm Mo}=0,\qquad \omega_{23}=-\tfrac12D_{23}-\tfrac32 s,\qquad \omega_2=-D_2-2s .$$

For a mixture, $\Omega$ is the average of these values weighted by the share of Mo in each phase. The minimum places all Mo in the phase of lowest $\omega$.

| $r$ | $\omega_{\rm Mo}$ (kJ/mol) | $\omega_{23}$ (kJ/mol) | $\omega_2$ (kJ/mol) | stable phase | S per Mo |
|---|---|---|---|---|---|
| 10⁻⁴ | 0 | 4.87 | 13.2 | Mo | 0 |
| 3 × 10⁻⁴ | 0 | −8.83 | −5.11 | Mo₂S₃ | 3/2 |
| 10⁻³ | 0 | −23.8 | −25.1 | MoS₂ | 2 |

The phase changes lie where two values of $\omega$ cross:

$$s_1=-\tfrac13D_{23},\qquad s_2=D_{23}-2D_2 .$$

- Mo to Mo₂S₃: $s_1=$ −73.3 kJ/mol, or $r=$ 1.48 × 10⁻⁴. The content jumps by 3/2 per Mo.
- Mo₂S₃ to MoS₂: $s_2=$ −60 kJ/mol, or $r=$ 7.34 × 10⁻⁴. The content jumps by 1/2 per Mo.

At a crossing, every mixture of the two phases has the same $\Omega$. The ratio $r$ then fixes the pair of phases but not their proportions.

**Check by area.** Between jumps the slope of the minimum of $\Omega$ is minus the content. The area under the staircase from below $s_1$ up to $s=0$ must therefore equal the drop of the minimum from 0 to $-D_2$:

$$\tfrac32(s_2-s_1)+2(0-s_2)=-\tfrac32s_1-\tfrac12s_2=D_2 .$$

**How the variance becomes a jump.** Take a model grain of $M=$ 1000 Mo atoms that is entirely Mo or entirely Mo₂S₃. Near $s_1$, equation (3) gives the mean content per Mo

$$\langle x\rangle=\frac{3/2}{1+\exp\left[-\dfrac{3M(s-s_1)}{2RT}\right]} .$$

At $s_1$ its slope is $9M/(16RT)$, which is $M/RT$ times the variance $9/16$ of $x$, as (4) demands. The rise from one tenth to nine tenths of the step takes

$$\Delta s=\frac{4RT\ln 9}{3M},$$

here 24.4 J/mol. This width shrinks as $1/M$, and for $M\to\infty$ the rise becomes the jump of Route A.

## Continuous uptake within one phase

Now let a model phase have $N$ equivalent sulfur sites, each empty or filled independently, with Gibbs energy $\epsilon$ per filled site. Let $y$ be the filled fraction and $v=(\mu_S-\epsilon)/k_BT$. For large $N$, Stirling's formula for the number of arrangements gives

$$\frac{\Omega}{Nk_BT}=y\ln y+(1-y)\ln(1-y)-vy .$$

Route A sets the derivative to zero: $\ln[y/(1-y)]=v$, so

$$y=\frac{1}{1+e^{-v}},\qquad \frac{dy}{dv}=y(1-y)>0 .$$

The second derivative of the function is $1/[y(1-y)]>0$, so this is the minimum. Route B sums over the number of filled sites with binomial weights. The mean is $Ny$ and the variance $Ny(1-y)$, and (4) returns the same slope. Here the minimiser is unique at each potential, and the content rises without a jump.